# Energy conservation in the coherent semiconductor Bloch equations with unequal Coulomb matrices

A calculation of a semiconductor after a short light pulse can be integrated almost perfectly and still show an energy that drifts. In the example below, the Coulomb matrix in the exchange energies is deliberately set to 0.7 times the one in the Rabi field. An energy built from the exchange matrix alone then drifts by 0.82 meV per electron-hole pair within 1 ps, although no light acts and nothing is damped. The time step is not at fault: the wrong quantity is being watched. The converse error is to see a constant energy and conclude that the two matrices agree.

Equality of the two matrices is not necessary for energy to be conserved. It is enough that both mean fields be derivatives of one energy function that does not depend explicitly on time. Whether the matrices are equal depends on the Hamiltonian behind that function.

## Two momentum states

Take two bands and two momentum states, 1 and 2. Let $n_k$ be the occupation of electrons, equal to that of holes, and $p_k=\langle a^\dagger_{vk}a_{ck}\rangle$ the interband coherence. The energy needed to create a pair is $e_k$. A real number $V$ couples the occupations and a real number $W$ the coherences. Without light,

$$i\hbar\dot p_1=\bar e_1p_1-(1-2n_1)Wp_2,\qquad \bar e_1=e_1-2Vn_2,$$

$$\hbar\dot n_1=2W\,\mathrm{Im}(p_2^*p_1),$$

and the same with 1 and 2 exchanged. Since $\mathrm{Im}(p_1^*p_2)=-\mathrm{Im}(p_2^*p_1)$, we have $\dot n_2=-\dot n_1$: a pair leaving one state appears in the other.

As a trial energy take

$$E=e_1n_1+e_2n_2-2Vn_1n_2-2W\,\mathrm{Re}(p_1^*p_2).$$

The first three terms change at the rate $\bar e_1\dot n_1+\bar e_2\dot n_2=(\bar e_1-\bar e_2)\dot n_1$. For the last, the equations for $p_1^*$ and $p_2$ give

$$\frac{d}{dt}(p_1^*p_2)=\frac{i}{\hbar}(\bar e_1-\bar e_2)p_1^*p_2-\frac{iW}{\hbar}(1-2n_1)|p_2|^2+\frac{iW}{\hbar}(1-2n_2)|p_1|^2 .$$

The last two terms are imaginary. Using $\mathrm{Re}(iz)=-\mathrm{Im}\,z$ for the first,

$$-2W\frac{d}{dt}\mathrm{Re}(p_1^*p_2)=-\frac{2W}{\hbar}(\bar e_1-\bar e_2)\mathrm{Im}(p_2^*p_1)=-(\bar e_1-\bar e_2)\dot n_1 .$$

The sum is zero for any $V$ and $W$. In the limit $W=0$ the occupations stand still and the coherences merely rotate, so $E$ is constant term by term. In the limit $V=0$ energy can still pass between the pair energies and the coherence term, provided $e_1\ne e_2$. Neither limit has equal couplings, and both conserve $E$.

## Where the energy function comes from

For many momenta the function must be derived from a Hamiltonian. The system is spatially homogeneous, and the two spin copies are equal and, in the mean-field energy, independent, so one copy suffices. Coulomb terms that move a carrier between bands are dropped. The interaction is

$$H_C=\frac12\sum_{q\ne0}\sum_{kk'ab}v_qF^a_{k+q,k}F^b_{k'-q,k'}\,a^\dagger_{a,k+q}a^\dagger_{b,k'-q}a_{b,k'}a_{a,k},$$

with $a,b\in\{c,v\}$, real $v_q=v_{-q}$, and band overlaps obeying $F^a_{k'k}=(F^a_{kk'})^*$. The term $q=0$ is cancelled by the neutral background.

Let the state be a Slater determinant that mixes bands only at equal momentum, and define $\rho^{ab}_k=\langle a^\dagger_{bk}a_{ak}\rangle$. The mean of four operators is the direct product of pair means minus the exchanged one. The direct product needs $k+q=k$, which is excluded. The exchanged one needs $k'=k+q$ and gives $-\rho^{ba}_{k'}\rho^{ab}_k$. Thus

$$\langle H_C\rangle=-\frac12\sum_{kk'ab}U^{ab}_{kk'}\rho^{ba}_{k'}\rho^{ab}_k,\qquad U^{ab}_{kk'}=v_{k'-k}F^a_{k'k}F^b_{kk'} .$$

For $a=b$ the element is real and symmetric, $v|F^a|^2$. For $a\neq b$ it is in general complex.

Now write $\rho^{cc}=n^e$, $\rho^{vv}=1-n^h$, $\rho^{cv}=p$. The valence part expands as

$$-\frac12\sum U^{vv}_{kk'}(1-n^h_k)(1-n^h_{k'})=\text{const}+\sum_{kk'}U^{vv}_{kk'}n^h_k-\frac12\sum U^{vv}_{kk'}n^h_kn^h_{k'} .$$

The constant belongs to the filled valence band, our zero of energy. The linear term is absorbed in the pair energy, $e_k=\varepsilon_{ck}-\varepsilon_{vk}+\sum_{k'}U^{vv}_{kk'}$. The two mixed sums, $cv$ and $vc$, turn into each other when the labels $k$ and $k'$ are exchanged, so they are equal and together cancel the factor ½. With $n^e=n^h=n$, justified below,

$$E[V,W]=\sum_ke_kn_k-\sum_{kk'}V_{kk'}n_kn_{k'}-\sum_{kk'}p_k^*W_{kk'}p_{k'},$$

$$V=\tfrac12(U^{cc}+U^{vv}),\qquad W_{k'k}=U^{cv}_{kk'} .$$

$V$ is real and symmetric, $W$ Hermitian. They coincide for band-independent overlaps, $F^a=1$. Otherwise they may differ while $E$ remains the mean energy of one Hamiltonian.

## The equations of motion

The fields follow from the same function. Let $G=\sum g^{ab}_ka^\dagger_{ak}a_{bk}$ be any Hermitian one-body operator diagonal in momentum. The state $e^{-i\lambda G}|\Phi\rangle$ is again a determinant, with $d\rho/d\lambda=-i[g,\rho]$. Define $h$ by $dE=\sum_k\mathrm{tr}(h_kd\rho_k)$. Then

$$i\langle[G,H]\rangle=\frac{dE}{d\lambda}=-i\sum_k\mathrm{tr}(h_k[g_k,\rho_k])=-i\sum_k\mathrm{tr}(g_k[\rho_k,h_k]).$$

The Schrödinger equation gives $\hbar\,d\langle G\rangle/dt=-i\langle[G,H]\rangle$, and $\langle G\rangle=\sum\mathrm{tr}(g\rho)$. Because $g$ is arbitrary, $i\hbar\dot\rho_k=[h_k,\rho_k]$. This is exact at the instant when the state is a determinant. The Hartree-Fock approximation uses it at all times.

The trace of a commutator vanishes, so $\dot n^e=\dot n^h$. Starting from a filled valence band, the two occupations stay equal. Light adds $-\sum(L\,a^\dagger_ca_v+\text{h.c.})$ to the Hamiltonian. Differentiation gives $h^{cv}_k=-(L+\Omega_k)$ and $h^{cc}_k-h^{vv}_k=\bar e_k$, with

$$\Omega_k=\sum_{k'}W_{kk'}p_{k'},\qquad \bar e_k=e_k-2\sum_{k'}V_{kk'}n_{k'} .$$

The factor 2 in $\bar e_k$ arises because electron and hole are both lowered by exchange. Put $f_k=L+\Omega_k$. The $cv$ and $cc$ elements of the commutator are the semiconductor Bloch equations:

$$i\hbar\dot p_k=\bar e_kp_k-(1-2n_k)f_k,\qquad \hbar\dot n_k=2\,\mathrm{Im}(f_k^*p_k).$$

These steps were tested on a ring of three momenta and two bands with random complex overlaps, whose full space has 64 states. The energy of a determinant from the full Hamiltonian and from $E[V,W]$ is 3.173207 model units both times. The rates from the exact commutators and from the Bloch equations differ by at most $2\times10^{-16}$.

## Conservation for many momenta

Since $V$ is symmetric and $W$ Hermitian, both constant in time, the chain rule gives

$$\dot E=\sum_k\left[\bar e_k\dot n_k-2\,\mathrm{Re}(\Omega_k^*\dot p_k)\right].$$

Here $E$ excludes the light term. Insert $\Omega_k=f_k-L$:

$$\dot E=\sum_k\left[\bar e_k\dot n_k-2\,\mathrm{Re}(f_k^*\dot p_k)+2\,\mathrm{Re}(L^*\dot p_k)\right].$$

From the equation for $p_k$,

$$\mathrm{Re}(f_k^*\dot p_k)=\frac1\hbar\mathrm{Re}\left[-i\bar e_kf_k^*p_k+i(1-2n_k)|f_k|^2\right]=\frac{\bar e_k}{\hbar}\mathrm{Im}(f_k^*p_k)=\frac{\bar e_k\dot n_k}{2}.$$

The second term in the bracket is imaginary, and $\mathrm{Re}(-iz)=\mathrm{Im}\,z$. The first two terms of $\dot E$ therefore cancel:

$$\boxed{\dot E[V,W]=2\,\mathrm{Re}\sum_kL^*\dot p_k}$$

This is the work done by the light. After the pulse $L=0$ and $E[V,W]$ is constant. Nowhere was $V=W$ used.

The pair number $N=\sum n_k$ is conserved too. Without light $\hbar\dot N=2\,\mathrm{Im}\sum_{kk'}W^*_{kk'}p^*_{k'}p_k$. Complex conjugation followed by exchange of the labels returns the same sum when $W$ is Hermitian, so the sum is real and $\dot N=0$. Hence energies may be counted from the gap: $E$ and $E+E_{\rm gap}N$ are both constant. In the example $p$ is taken in the frame rotating at the gap frequency, and the counter-rotating light term is dropped.

The three-momentum ring tests the general case. Its largest element of $|V-W|$ is 0.963 model units, yet over 20 time units the energy varies by only $7\times10^{-11}$.

**The dilute limit.** A determinant obeys $n_k(1-n_k)=|p_k|^2$, so at low occupation $n_k=|p_k|^2$ to leading order. The exchange term is then of fourth order in $p$ and drops out:

$$i\hbar\dot p_k=e_kp_k-\sum_{k'}W_{kk'}p_{k'},\qquad E=\sum_ke_k|p_k|^2-\sum_{kk'}p_k^*W_{kk'}p_{k'} .$$

This is the Schrödinger equation of one exciton and its mean energy. Here $V$ cannot matter for conservation at all. In the lowest exciton state $E/N$ is minus the binding energy.

**What equality adds.** Let $V=W$ be real, and write $n_k=\frac12+z_k$, $p_k=x_k+iy_k$, $\mathbf S_k=(x_k,y_k,z_k)$. Apart from a constant,

$$E=\sum_k\Big(e_k-\sum_{k'}V_{kk'}\Big)z_k-\sum_{kk'}V_{kk'}\mathbf S_k\cdot\mathbf S_{k'} .$$

The last sum is unchanged when all vectors turn together about any axis. Equality thus gives the interaction a rotational symmetry. For $V\ne W$ that symmetry is in general lost, but energy conservation is not. The exception is a difference that can be removed by choosing other phases for the band states.

## A quantum well after the pulse

The parameters are rough typical ones for a GaAs quantum well: gap 1.55 eV, electron mass 0.067 and in-plane hole mass 0.20 free masses, relative permittivity 13. The reduced mass is $0.067\times0.20/0.267=0.0502$. The coupling is the unscreened Coulomb interaction of an ideal plane, with $V=W$.

In the dilute limit the analytic binding is $4\,\mathrm{Ry}\,\mu/\epsilon_r^2=16.16$ meV, where $\mu$ is the reduced mass in free masses. A momentum grid reaching 4 nm⁻¹ gives 16.12 meV. The time runs stop at 0.8 nm⁻¹ with the same spacing and give 15.32 meV, so the cutoff costs about 5 percent. It does not spoil conservation, because the discrete matrix remains symmetric.

The pulse is centred at the gap, with a field width of 100 fs at half maximum and a peak of 0.06 MV/cm, or 6 mV/nm. For a dipole length of 0.45 nm the peak light term is $0.45\times6/2=1.35$ meV; the half comes from keeping one rotating component. The light is switched off 200 fs after the peak, which is $t=0$ below. The pair density is then $5.3\times10^{10}$ cm⁻² for both spins, and the largest occupation is 0.51, far from dilute.

The numbers in this example belong to the chosen cutoff and are not converged properties of the well. With the cutoff at 2.4 nm⁻¹ and the same spacing, the density rises by about 30 percent and the largest occupation to about 0.60. Single energies in the table below shift by up to about 2 meV, their sum by 0.03 meV, the drift of 0.82 meV becomes 1.00 meV, and the second drift given below, 0.10 meV, becomes 0.145 meV. The spacing matters less: halving it at the cutoff of 0.8 nm⁻¹ moves the kinetic and pairing energies at 1000 fs by 0.03 meV and the largest occupation to 0.52. The conservation law holds at either cutoff.

Energies per pair, in meV from the gap and rounded separately, are

| $t$ (fs) | kinetic | exchange | pairing | sum |
|---:|---:|---:|---:|---:|
| 0 | 12.26 | −2.08 | −15.49 | −5.315 |
| 100 | 13.73 | −1.88 | −17.16 | −5.315 |
| 250 | 9.50 | −2.43 | −12.38 | −5.315 |
| 1000 | 10.50 | −2.27 | −13.55 | −5.315 |

Pairing means $-\sum p^*Wp$. Between 100 and 250 fs it rises by 4.78 meV, while kinetic energy falls by 4.23 and exchange energy by 0.55. The sum drifts by at most $3\times10^{-11}$ meV in 1 ps. The work integral of the light also gives −5.315 meV per pair. It is negative because the gap energy has been subtracted. With it restored, the stored energy is $1.545\ \text{eV}\times5.27\times10^{10}\ \text{cm}^{-2}$, or 13.0 nJ/cm².

Now start from the same state at $t=0$, multiply the exchange matrix by 0.7, and leave the Rabi matrix whole. This mismatch is artificial: for repulsive $v_q$ the Hamiltonian above gives $V_{kk'}\ge|W_{kk'}|$, because the mean of two squares is never less than the product. It serves to test the conservation law, which does not need that inequality. The run conserves $E[V,W]$ to $4\times10^{-11}$ meV per pair. Two single-matrix energies do not stay constant:

$$E[V,V]=E[V,W]+\sum p^*(W-V)p,$$

$$E[W,W]=E[V,W]-\sum n(W-V)n .$$

Here $W-V=0.3W$. The first energy drifts by up to 0.82 meV per pair, so its pairing sum $\sum p^*Wp$ has moved by $0.82/0.3\approx2.7$ meV. The second drifts by 0.10 meV, which means a change of about 0.35 meV in $\sum nWn$. A small drift may therefore reflect a quiet exchange term and need not mean that the matrices nearly agree.

## Where conservation fails

**Dephasing.** Add $-p_k/T_2$ to $\dot p_k$ and leave $\dot n_k$ alone. The chain rule gains $-2\,\mathrm{Re}\sum\Omega_k^*(-p_k/T_2)$, so

$$\dot E=\frac{2}{T_2}\sum_{kk'}p_k^*W_{kk'}p_{k'} .$$

The energy rises here because the damping removes attractive pairing but does not act directly on the occupations. A bath must supply that energy. For a chosen $T_2=1$ ps the rise in 1 ps is 12.95 meV per pair, from the energy itself and from the integrated rate alike. The initial rate, $2\times15.49$ meV/ps, would give 31 meV; the actual rise is smaller because the pairing sum decays.

**Changing screening.** If both matrices carry a factor $s(t)$ while the pair energies $e_k$ are held fixed, the explicit time dependence leaves

$$\dot E=-\dot s\left(\sum Vnn'+\sum p^*Wp'\right),$$

with the unscaled matrices in the bracket. A 20 percent loss of coupling, building up with a time constant of 100 fs, raises the energy by 3.35 meV per pair in 1 ps. The integrated rate gives the same. With the initial sums frozen one would expect $0.2\times(2.08+15.49)=3.51$ meV. Conservation therefore needs screening that is fixed after the pulse, or an energy that includes the screening medium.

**A Rabi matrix that is not Hermitian.** Multiply row $k$ of $W$ by $1+0.3\exp(-k/0.1\,\text{nm}^{-1})$. The pair number then changes by up to 2.1 percent in 1 ps. Unequal Hermitian matrices are harmless to both conservation laws; a Rabi matrix that is not Hermitian is in general harmless to neither.

## The model beside a real well

For a GaAs well 8 nm wide at 10 K, the gap, electron mass and density above are ordinary magnitudes, but the ideal-plane binding is too large. Spreading both carriers over the lowest state of an infinitely deep 8 nm well reduces it from 15.3 to 10.1 meV on the same grid. The thermal energy, 0.86 meV, is small beside either. Radiation is an important omitted energy loss. If the sheet polarization is $2\,\mathrm{Re}(Pe^{-i\omega t})$, its current has mean square $2\omega^2|P|^2$. Working against its own field, half the wave impedance times the current, it emits $\omega^2|P|^2/(\epsilon_0cn_r)$ per area. With refractive index $n_r=\sqrt{13}$ and the undepleted coherence of the run, this amounts to 10 percent of the stored energy in 1 ps, or about 160 meV per original pair; with the cutoff at 2.4 nm⁻¹ the share is 14 percent. With the Coulomb interaction softened by the 8 nm width, the share is about 5 percent at either cutoff. Even so, a real well does not keep its total energy at the meV level over that time. The conservation law concerns the carriers with radiation switched off.

Some other omissions are smaller in these estimates, but the light hole is not a small one. At $t=0$, between 3 and 4 percent of the electrons of the ideal plane, depending on the grid, have a kinetic energy above a rough optical-phonon energy of 36 meV; with the interaction softened by the 8 nm width the share is about 0.45 percent. This share does not count electrons able to emit a phonon: the lowest exciton has such a high-momentum tail too, and it has no energy to give away. A two-band estimate of nonparabolicity changes the energy of an electron at the mean kinetic energy by 0.5 percent if confinement is ignored. The confinement energy also raises the in-plane mass; with a barrier of about 230 meV the in-plane kinetic energy falls by roughly 5 percent. The hole band is less simple, because heavy and light holes mix at finite in-plane momentum. A four-band estimate with hard walls 8 to 11 nm apart gives a hole mass, inferred from the in-plane energy, of about 0.14 at small momentum. At 0.3 nm⁻¹ it depends on direction: about 0.2 to 0.3 along [100] and 0.24 to 0.44 along [110], the larger values for the wider well. The single value 0.20 is only a rough average. The deep-well formula with rough masses places the light-hole transition 48 meV higher, where the pulse has only 0.75 percent of its peak spectral amplitude. That formula misleads here: with finite barriers of 100 to 200 meV the splitting is only about 15 to 23 meV, depending also on the barrier masses, and roughly 35 to 60 percent of the peak amplitude remains at the light-hole band edge. The light-hole exciton lies below that edge, nearer the centre of the pulse, where the amplitude is larger still. In a real well this pulse would therefore excite light holes too. To justify two bands, the pulse would have to be longer, and so spectrally narrower, and tuned to the heavy-hole exciton instead of the gap. The peak light term is $9\times10^{-4}$ of the photon energy, which supports the rotating-wave approximation. Scattering beyond mean field was not computed. At an occupation of 0.51 it cannot be assumed small, and the dephasing run shows how strongly it could alter the mean-field energy. The remaining values are in the numerical output.

## Computed results

```
Fock test: exact energy 3.173207 (model unit)
Fock test: formula energy 3.173207 (model unit)
Fock test: largest rate error 2.0e-16 (model unit)
Ring: largest |V-W| 0.963 (model unit)
Ring: energy drift 7.3e-11 (model unit)
Electron, hole mass 0.067, 0.2 (free mass)
Reduced mass 0.0502 (free mass)
Relative permittivity 13.0
Gap 1.55 eV; dipole length 0.45 nm
Peak field 0.06 MV/cm; field FWHM 100 fs
Peak light term 1.350 meV
Grid: 100 points to 0.80 1/nm
Time step 0.25 fs; free run 1000 fs
2D exciton binding, analytic 16.162 meV
2D exciton binding, fine grid 16.124 meV
2D exciton binding, run grid 15.319 meV
Pair density, both spins 5.267e+10 cm^-2
Largest occupation at pulse end 0.5147
Work of light per pair -5.3150 meV
Energies per pair (meV): kinetic, exchange, pairing, sum
 t=   0 fs: 12.2559 -2.0849 -15.4860 -5.3150
 t= 100 fs: 13.7315 -1.8843 -17.1622 -5.3150
 t= 250 fs: 9.5031 -2.4332 -12.3849 -5.3150
 t= 500 fs: 11.7098 -2.0275 -14.9973 -5.3150
 t=1000 fs: 10.4974 -2.2674 -13.5451 -5.3150
Swing of pairing energy 5.1676 meV per pair
Energy drift, step 0.25 fs 2.7e-11 meV per pair
Energy drift, step 1 fs 1.8e-08 meV per pair
Relative pair-number drift 2.1e-15
Largest error of n(1-n)=|p|^2 3.2e-12
Total energy with gap 13.034 nJ/cm^2
Mismatch: exchange factor 0.7, Rabi factor 1
 drift of E[V,W] 3.7e-11 meV per pair
 drift, weak matrix in both 0.8166 meV per pair
 drift, full matrix in both 0.1043 meV per pair
Dephasing T2 1000 fs: rise 12.9503 meV per pair
 rise from rate law 12.9503 meV per pair
Screening loss 0.2, build-up time 100 fs
 energy rise 3.3512 meV per pair
 rise from rate law 3.3512 meV per pair
Non-Hermitian W: pair number changes 2.08 %
Radiated share of energy in free run 10.32 %
Binding with 8 nm well width 10.125 meV
Mean electron kinetic energy 9.180 meV
Nonparabolic correction 0.52 %
Electrons above 36 meV phonon 3.237 %
Well-axis masses, heavy and light hole 0.35, 0.09
Light-hole splitting, deep well 48.5 meV
Relative pulse amplitude there 0.0075
Thermal energy at 10 K 0.862 meV
Light term / photon energy 8.7e-04
```
